# Third-harmonic voltage of a three-omega heater fed through a series resistance: a numerical check

```python
"""Third-harmonic voltage of a self-heated resistor driven through Rs.
Result under test: at equal fundamental current, the heater voltage at 3w is
    V3(voltage source) = Rs/(Rs+R) * V3(current source),  to first order.
R: heater resistance, beta: its relative temperature coefficient,
Rs: constant series resistance, Z: temperature rise per unit heating power.
All amplitudes are peak values; time factor exp(+i w t); SI units inside.
Example: metal line on oxidized silicon, rough typical parameters.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import spsolve

R, Rs, beta, I_nominal = 40.0, 50.0, 3.0e-3, 0.030
half_width, length, wafer = 5.0e-6, 4.0e-3, 500e-6
k_si, c_si = 150.0, 1.65e6
oxide, k_oxide = 300e-9, 1.3
metal_thickness, c_metal = 300e-9, 2.5e6
frequency = 1000.0
V_source = I_nominal * (Rs + R)
factor = Rs / (Rs + R)
area = 2 * half_width * length
Z_film = oxide / (k_oxide * area)


def strip_impedance(Omega, points=200001):
    """Mean strip temperature per watt, silicon only, from the Fourier integral."""
    u = np.linspace(np.log(1e-2), np.log(1e3 / half_width), points)
    kappa = np.exp(u)
    lam = np.sqrt(kappa**2 + 1j * Omega * c_si / k_si)
    decay = np.exp(-2 * lam * wafer)
    depth_part = (1 - decay) / (1 + decay) / lam
    shape = np.sinc(kappa * half_width / np.pi)**2
    return np.sum(kappa * shape * depth_part) * (u[1] - u[0]) / (np.pi * length * k_si)


def mesh_impedance(Omega):
    """Same quantity from a finite-volume solution of the heat equation."""
    n_strip = 20
    x_faces = np.concatenate((np.linspace(0, half_width, n_strip + 1),
                              np.geomspace(half_width, 1.5e-3, 80)[1:]))
    z_faces = np.concatenate(([0.0], np.geomspace(2e-7, wafer, 90)))
    hx, hz = np.diff(x_faces), np.diff(z_faces)

    def stiffness(h, cold_end):
        g = 2 / (h[1:] + h[:-1])
        diagonal = np.zeros(len(h))
        diagonal[:-1] += g
        diagonal[1:] += g
        if cold_end:
            diagonal[-1] += 2 / h[-1]
        return sparse.diags([diagonal, -g, -g], [0, 1, -1])

    Hx, Hz = sparse.diags(hx), sparse.diags(hz)
    matrix = k_si * (sparse.kron(stiffness(hx, False), Hz)
                     + sparse.kron(Hx, stiffness(hz, True)))
    matrix = matrix + 1j * Omega * c_si * sparse.kron(Hx, Hz)
    flux = 1 / area
    load = np.zeros((len(hx), len(hz)), dtype=complex)
    load[:n_strip, 0] = flux * hx[:n_strip]
    T = spsolve(matrix.tocsc(), load.ravel()).reshape(load.shape)
    return np.mean(T[:n_strip, 0]) + flux * hz[0] / (2 * k_si)


def harmonic_impedances(f, count=17):
    return np.array([strip_impedance(2 * np.pi * f * n) + Z_film for n in range(count)])


def harmonic(signal, n):
    return 2 * np.fft.rfft(signal)[n] / len(signal)


def periodic_state(amplitude, Z, series=None, distortion=0.0):
    """Nonlinear steady state; series=None means an ideal current source."""
    samples = 2 * (len(Z) - 1)
    phase = 2 * np.pi * np.arange(samples) / samples
    drive = amplitude * (np.cos(phase) + distortion * np.cos(3 * phase))
    theta = np.zeros(samples)
    for _ in range(60):
        resistance = R * (1 + beta * theta)
        current = drive if series is None else drive / (series + resistance)
        new_theta = np.fft.irfft(np.fft.rfft(current**2 * resistance) * Z, samples)
        change = np.max(np.abs(new_theta - theta))
        theta = new_theta
    assert change < 1e-12
    resistance = R * (1 + beta * theta)
    current = drive if series is None else drive / (series + resistance)
    return current, current * resistance, theta


def compare_sources(voltage, Z):
    current, heater_v, theta = periodic_state(voltage, Z, Rs)
    I1 = abs(harmonic(current, 1))
    _, ideal_v, _ = periodic_state(I1, Z)
    return I1, harmonic(heater_v, 3), harmonic(ideal_v, 3), theta


# Direct time integration with a one-pole thermal body
conductance = 0.14
omega_capacity = conductance / 2


def marched_third_harmonic(series):
    def current_at(phase, theta):
        if series is None:
            return I_nominal * np.cos(phase)
        return I_nominal * (series + R) * np.cos(phase) / (series + R * (1 + beta * theta))

    def rate(phase, y):
        i = current_at(phase, y[0])
        return [(i**2 * R * (1 + beta * y[0]) - conductance * y[0]) / omega_capacity]

    start = 8 * np.pi
    times = start + 2 * np.pi * np.arange(32) / 32
    run = solve_ivp(rate, (0, start + 2 * np.pi), [0.0], method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-14)
    assert run.success
    theta = run.y[0]
    return harmonic(current_at(times, theta) * R * (1 + beta * theta), 3)


marched_ideal = marched_third_harmonic(None)
marched = []
for series in (10.0, 40.0, 200.0):
    ratio = marched_third_harmonic(series) / marched_ideal
    expected = series / (series + R)
    assert abs(ratio / expected - 1) < 3e-3  # second-order terms remain
    marched.append((series, ratio.real, expected))

# Thermal impedance: integral against mesh, and integration-grid shift
Omega2 = 4 * np.pi * frequency
Z_integral = strip_impedance(Omega2)
Z_mesh = mesh_impedance(Omega2)
mesh_difference = abs(Z_mesh / Z_integral - 1)
grid_shift = abs(strip_impedance(Omega2, 100001) / Z_integral - 1)
assert mesh_difference < 0.01  # finite cell size
assert grid_shift < 1e-4

# Nonlinear line heater, both kinds of source
Z = harmonic_impedances(frequency)
I1, V3, V3_ideal, theta = compare_sources(V_source, Z)
ratio = V3 / V3_ideal
deviation = abs(ratio - factor)
assert deviation / factor < 3e-3
_, V3_double, ideal_double, _ = compare_sources(2 * V_source, Z)
deviation_double = abs(V3_double / ideal_double - factor)
growth = deviation_double / deviation
assert 3.8 < growth < 4.2  # next error term is proportional to drive squared
hot_R = R * (1 + beta * np.mean(theta))
theta2 = harmonic(theta, 2)
ideal_formula = I1 * R * beta * (I1**2 * R / 2) * Z[2] / 2
assert abs(V3_ideal / ideal_formula - 1) < 3e-3
_, V3_few, _, _ = compare_sources(V_source, Z[:9])
harmonic_shift = abs(V3_few / V3 - 1)
assert harmonic_shift < 1e-6

# First-order change of heating power with heater resistance
def dissipated(resistance, series):
    return V_source**2 * resistance / (series + resistance)**2


for series in (10.0, 40.0, 200.0):
    step = 1e-3
    slope = (dissipated(R + step, series) - dissipated(R - step, series)) / (2 * step)
    relative = slope * R / dissipated(R, series)
    assert abs(relative - (series - R) / (series + R)) < 1e-7

# Series resistance that maximizes the signal at fixed source voltage
best = minimize_scalar(
    lambda s: -1e3 * abs(harmonic(periodic_state(V_source, Z, s)[1], 3)),
    bounds=(3.0, 60.0), method="bounded", options={"xatol": 1e-4})
assert abs(best.x / (R / 3) - 1) < 0.01

# A distorted source and the balanced reading across heater and series resistor
distortion = 1e-4
i_dist, v_dist, _ = periodic_state(V_source, Z, Rs, distortion)
balanced = harmonic(v_dist - (R / Rs) * (Rs * i_dist), 3)
unbalanced = harmonic(v_dist, 3)
assert abs(balanced / V3_ideal - 1) < 3e-3
distortion_voltage = abs(unbalanced - V3)
assert abs(distortion_voltage / (distortion * V_source * R / (Rs + R)) - 1) < 0.01

# Conductivity inferred from the frequency slope
f_low, f_high = 500.0, 2000.0
I_low, V_low, _, _ = compare_sources(V_source, harmonic_impedances(f_low))
I_high, V_high, _, _ = compare_sources(V_source, harmonic_impedances(f_high))
I_mean = (I_low + I_high) / 2
k_raw = (I_mean**3 * R**2 * beta * np.log(f_high / f_low)
         / (8 * np.pi * length * (V_low.real - V_high.real)))
k_corrected = k_raw * factor
assert abs(k_corrected / k_si - 1) < 0.02  # finite width and wafer thickness

# Sizes of neglected effects
thermal_depth = np.sqrt(k_si / (c_si * Omega2))
inductive = 3 * 2 * np.pi * frequency * 1e-6 / (Rs + R)
capacity = constants.epsilon_0 * 3.9 * area / oxide
capacitive = 3 * 2 * np.pi * frequency * capacity * R
radiative = 4 * constants.sigma * 300.0**3 * area * abs(Z[2])
heater_storage = Omega2 * c_metal * area * metal_thickness * abs(Z[2])
series_theta = I1**2 * Rs / 2 / (Omega2 * 0.01)
series_error = (R / Rs) * (Rs * 50e-6 * series_theta) / (R * beta * abs(theta2))
density = I1 / (2 * half_width * metal_thickness) * 1e-10
oxide_field = abs(harmonic(v_dist, 1)) / oxide * 1e-8

print(f"heater resistance R: {R:.1f} ohm")
print(f"series resistance Rs: {Rs:.1f} ohm")
print(f"temperature coefficient: {beta:.4f} 1/K")
print(f"source voltage, peak: {V_source:.3f} V")
print(f"fundamental current, peak: {I1*1e3:.4f} mA")
print(f"line width: {2*half_width*1e6:.1f} um; length: {length*1e3:.1f} mm")
print(f"metal thickness: {metal_thickness*1e9:.0f} nm")
print(f"oxide thickness: {oxide*1e9:.0f} nm; wafer: {wafer*1e6:.0f} um")
print(f"input conductivity Si: {k_si:.1f}, oxide: {k_oxide:.1f} W/(m K)")
print(f"input heat capacity Si: {c_si:.3e} J/(m3 K)")
print(f"drive frequency: {frequency:.0f} Hz")
for series, found, expected in marched:
    print(f"time march Rs={series:.0f} ohm: ratio {found:.5f}, formula {expected:.5f}")
print(f"silicon Z(2w): {Z_integral.real:.4f} {Z_integral.imag:+.4f}i K/W")
print(f"oxide film Z: {Z_film:.4f} K/W")
print(f"mesh-integral relative difference: {mesh_difference:.2e}")
print(f"integration-grid relative shift: {grid_shift:.2e}")
print(f"harmonic-count relative shift of V3: {harmonic_shift:.2e}")
print(f"mean heating power: {I1**2*R/2*1e3:.3f} mW")
print(f"mean temperature rise: {np.mean(theta):.4f} K")
print(f"temperature amplitude at 2w: {abs(theta2):.4f} K")
print(f"hot mean resistance: {hot_R:.4f} ohm")
print(f"V3 current source, peak: {abs(V3_ideal)*1e3:.5f} mV")
print(f"V3 voltage source, peak: {abs(V3)*1e3:.5f} mV")
print(f"computed ratio: {ratio.real:.6f} {ratio.imag:+.2e}i")
print(f"Rs/(Rs+R), cold R: {factor:.6f}")
print(f"Rs/(Rs+R), hot mean R: {Rs/(Rs+hot_R):.6f}")
print(f"relative error of cold factor: {deviation/factor:.2e}")
print(f"error growth on doubling drive: {growth:.3f}")
print(f"best Rs at fixed voltage: {best.x:.3f} ohm; R/3: {R/3:.3f} ohm")
print(f"source third harmonic / fundamental: {distortion:.1e}")
print(f"distortion voltage on heater: {distortion_voltage*1e3:.5f} mV")
print(f"balanced V3 with distortion: {abs(balanced)*1e3:.5f} mV")
print(f"slope frequencies: {f_low:.0f} and {f_high:.0f} Hz")
print(f"in-phase V3 at these: {V_low.real*1e3:.5f}, {V_high.real*1e3:.5f} mV")
print(f"k without circuit factor: {k_raw:.2f} W/(m K)")
print(f"k with circuit factor: {k_corrected:.2f} W/(m K)")
print(f"thermal depth in Si at 2w: {thermal_depth*1e6:.2f} um")
print(f"thermal depth / line length: {thermal_depth/length:.4f}")
print(f"1 uH lead reactance at 3w / (Rs+R): {inductive:.2e}")
print(f"oxide capacitance effect 3wCR: {capacitive:.2e}")
print(f"radiated fraction (black, 300 K): {radiative:.2e}")
print(f"heater heat-storage fraction: {heater_storage:.2e}")
print("series resistor assumed: 50 ppm/K, 0.01 J/K")
print(f"error from its temperature oscillation as a lumped body / V3: {series_error:.2e}")
print(f"peak current density: {density:.3f} MA/cm2")
print(f"peak oxide field, grounded Si: {oxide_field:.4f} MV/cm")
print("finished without a failed check")
```

Output:

```
heater resistance R: 40.0 ohm
series resistance Rs: 50.0 ohm
temperature coefficient: 0.0030 1/K
source voltage, peak: 2.700 V
fundamental current, peak: 29.9909 mA
line width: 10.0 um; length: 4.0 mm
metal thickness: 300 nm
oxide thickness: 300 nm; wafer: 500 um
input conductivity Si: 150.0, oxide: 1.3 W/(m K)
input heat capacity Si: 1.650e+06 J/(m3 K)
drive frequency: 1000 Hz
time march Rs=10 ohm: ratio 0.19966, formula 0.20000
time march Rs=40 ohm: ratio 0.49947, formula 0.50000
time march Rs=200 ohm: ratio 0.83304, formula 0.83333
silicon Z(2w): 1.9933 -0.4154i K/W
oxide film Z: 5.7692 K/W
mesh-integral relative difference: 1.16e-03
integration-grid relative shift: 2.27e-11
harmonic-count relative shift of V3: 6.61e-13
mean heating power: 17.989 mW
mean temperature rise: 0.1578 K
temperature amplitude at 2w: 0.1399 K
hot mean resistance: 40.0189 ohm
V3 current source, peak: 0.25191 mV
V3 voltage source, peak: 0.13987 mV
computed ratio: 0.555234 +1.94e-05i
Rs/(Rs+R), cold R: 0.555556
Rs/(Rs+R), hot mean R: 0.555439
relative error of cold factor: 5.80e-04
error growth on doubling drive: 3.998
best Rs at fixed voltage: 13.401 ohm; R/3: 13.333 ohm
source third harmonic / fundamental: 1.0e-04
distortion voltage on heater: 0.12009 mV
balanced V3 with distortion: 0.25192 mV
slope frequencies: 500 and 2000 Hz
in-phase V3 at these: 0.14295, 0.13637 mV
k without circuit factor: 271.07 W/(m K)
k with circuit factor: 150.59 W/(m K)
thermal depth in Si at 2w: 85.05 um
thermal depth / line length: 0.0213
1 uH lead reactance at 3w / (Rs+R): 2.09e-04
oxide capacitance effect 3wCR: 3.47e-06
radiated fraction (black, 300 K): 1.90e-06
heater heat-storage fraction: 2.93e-03
series resistor assumed: 50 ppm/K, 0.01 J/K
error from its temperature oscillation as a lumped body / V3: 2.13e-05
peak current density: 1.000 MA/cm2
peak oxide field, grounded Si: 0.0400 MV/cm
finished without a failed check
```
